# Why Indirect Luminescence and Absorption Edges Differ by Two Phonon Energies: verification in Python

```python
"""Edges of phonon-assisted absorption and luminescence at an indirect gap.

Result under test: with no phonons present at the start, absorption begins at
gap + phonon and luminescence at gap - phonon, so the edges differ by twice the
phonon energy; binding the pair moves both edges equally.
Symbols: gap = indirect gap, phonon = phonon energy at +K and -K,
direct = energy of the zone-centre conduction state above the valence top,
optical, vibronic = couplings (all in eV); K = wavevector of the valley.
Electronic labels: v = no pair, one photon; c0 = electron at zone centre;
cK = electron in the valley. A state is (label, phonons at +K, phonons at -K).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

# Rough silicon-like values; the two couplings are round model values.
gap, phonon, binding, direct = 1.17, 0.058, 0.015, 3.4
optical, vibronic = 0.010, 0.010
temperature, room = 20.0, 300.0
mass_t, mass_l, mass_h = 0.19, 0.92, 0.50
second_phonon = 0.018
pair_density = 1e15            # cm^-3
lattice_nm, valley_fraction, refractive_index = 0.543, 0.85, 3.5
phonon_slope = 3e3             # m/s, generous upper bound
varshni_a, varshni_b = 4.7e-4, 640.0   # eV/K, K

k_boltzmann = const.k / const.e
kT, kT_room = k_boltzmann * temperature, k_boltzmann * room
hc = const.h * const.c / const.e * 1e9   # eV nm


# ---- Electron, photon and two phonon modes: diagonalization ----
def build_sector(start, pair_energy, max_phonons=3):
    """Hamiltonian without photon energy, photon number, and basis."""
    def momentum(s):
        return (s[0] == "cK") + s[1] - s[2]
    numbers = range(max_phonons + 1)
    basis = [(e, p, m) for e in ("v", "c0", "cK") for p in numbers
             for m in numbers if momentum((e, p, m)) == momentum(start)]
    index = {s: i for i, s in enumerate(basis)}
    electronic = {"v": 0.0, "c0": direct, "cK": pair_energy}
    ham = np.diag([electronic[e] + phonon * (p + m) for e, p, m in basis])
    for (e, p, m), i in index.items():
        links = []
        if e == "v":
            links = [(("c0", p, m), optical)]
        if e == "c0":
            links = [(("cK", p - 1, m), vibronic * np.sqrt(p)),
                     (("cK", p, m + 1), vibronic * np.sqrt(m + 1))]
        for target, strength in links:
            if target in index:
                j = index[target]
                ham[i, j] = ham[j, i] = strength
    photons = np.diag([float(s[0] == "v") for s in basis])
    return ham, photons, basis


def scan(start, pair_energy, photon_energies):
    """Time-averaged probability of having left the start state."""
    ham, photons, basis = build_sector(start, pair_energy)
    values, vectors = np.linalg.eigh(
        ham + photon_energies[:, None, None] * photons)
    weight = vectors[:, basis.index(start), :] ** 2
    return 1 - np.sum(weight ** 2, axis=1), values, vectors, weight, basis


def find_resonance(start, pair_energy, low=1.0, high=1.35):
    """Photon energy, half splitting and final state of the resonance."""
    coarse = np.arange(low, high, 2e-5)
    left = scan(start, pair_energy, coarse)[0]
    centre = coarse[np.argmax(left)]
    fine = np.linspace(centre - 1e-4, centre + 1e-4, 2001)
    left, values, vectors, weight, basis = scan(start, pair_energy, fine)
    top = np.argsort(weight, axis=1)[:, -2:]
    pair = np.take_along_axis(values, top, axis=1)
    splitting = np.abs(pair[:, 1] - pair[:, 0])
    best = np.argmin(splitting)
    reached = (vectors[best] ** 2) @ weight[best]
    reached[basis.index(start)] = 0
    assert left[best] > 0.49
    return fine[best], splitting[best] / 2, basis[int(np.argmax(reached))]


absorb, amp_absorb, end_absorb = find_resonance(("v", 0, 0), gap)
emit, amp_emit, end_emit = find_resonance(("cK", 0, 0), gap)
# Second-order level shifts are of order coupling^2/direct, below 0.1 meV.
assert abs(absorb - (gap + phonon)) < 1e-4
assert abs(emit - (gap - phonon)) < 1e-4
assert end_absorb == ("cK", 0, 1) and end_emit == ("v", 1, 0)
formula_absorb = optical * vibronic / (direct - gap - phonon)
formula_emit = optical * vibronic / (direct - gap + phonon)
assert abs(amp_absorb / formula_absorb - 1) < 1e-3
assert abs(amp_emit / formula_emit - 1) < 1e-3

# Below the gap, absorption needs a phonon that is already there.
cold_below = scan(("v", 0, 0), gap, np.arange(1.0, gap, 2e-5))[0].max()
hot_absorb, _, hot_end = find_resonance(("v", 1, 0), gap, high=gap)
assert cold_below < 1e-3
assert abs(hot_absorb - (gap - phonon)) < 1e-4
assert hot_end == ("cK", 0, 0)

# A bound pair shifts both resonances and keeps their separation.
absorb_x = find_resonance(("v", 0, 0), gap - binding)[0]
emit_x = find_resonance(("cK", 0, 0), gap - binding)[0]
assert abs(absorb - absorb_x - binding) < 1e-5
assert abs(emit - emit_x - binding) < 1e-5
assert abs((absorb_x - emit_x) - 2 * phonon) < 1e-4

# ---- Equal phonon energies at +q and -q, crystal without inversion ----
rng = np.random.default_rng(4)
neighbour = rng.normal(size=(3, 3))
onsite = rng.normal(size=(3, 3))
onsite = onsite + onsite.T + 12 * np.eye(3)


def squared_frequencies(q):
    phase = np.exp(1j * q)
    return np.linalg.eigvalsh(
        onsite + neighbour * phase + neighbour.T / phase)


assert np.allclose(squared_frequencies(1.7), squared_frequencies(-1.7))
assert not np.allclose(squared_frequencies(1.7), squared_frequencies(0.9))

# ---- Counting k points, with hbar = electron mass = 1 ----
step = 0.05
axis = (np.arange(-30, 30) + 0.5) * step
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
electron = ((kx**2 + ky**2) / (2 * mass_t) + kz**2 / (2 * mass_l)).ravel()
hole = np.sort(((kx**2 + ky**2 + kz**2) / (2 * mass_h)).ravel())
for limit in (0.5, 1.0):
    inside = electron[electron < limit]
    pairs = np.searchsorted(hole, limit - inside).sum()
    volume = (np.pi**3 / 6 * (2 * limit)**3
              * np.sqrt(mass_t**2 * mass_l * mass_h**3))
    assert abs(pairs * step**6 / volume - 1) < 0.01
    single = np.searchsorted(hole, limit) * step**3
    sphere = 4 * np.pi / 3 * (2 * mass_h * limit)**1.5
    assert abs(single / sphere - 1) < 0.02   # finite k mesh

test_kT = 0.05
boltz_e, boltz_h = np.exp(-electron / test_kT), np.exp(-hole / test_kT)
mean_pair = ((electron * boltz_e).sum() / boltz_e.sum()
             + (hole * boltz_h).sum() / boltz_h.sum()) / test_kT
assert abs(mean_pair - 3) < 1e-3
thermal_sum = boltz_h.sum() * (step / (2 * np.pi))**3
assert abs(thermal_sum / (mass_h * test_kT / (2 * np.pi))**1.5 - 1) < 1e-3


def joint_density(u):
    """Convolution of the electron and hole square-root densities."""
    if u <= 0:
        return 0.0
    return quad(lambda x: np.sqrt(x * (u - x)), 0, u)[0]


pair_peak = minimize_scalar(lambda u: -joint_density(u) * np.exp(-u),
                            bounds=(0.1, 8), method="bounded").x
exciton_peak = minimize_scalar(lambda u: -np.sqrt(u) * np.exp(-u),
                               bounds=(0.01, 5), method="bounded").x
assert abs(pair_peak - 2) < 1e-3 and abs(exciton_peak - 0.5) < 1e-3


# ---- Phonon weights from Fock states, and detailed balance ----
def phonon_weights(thermal):
    """Mean squared matrix elements for destroying, creating a phonon."""
    m = np.arange(400)
    p = np.exp(-m * phonon / thermal)
    p /= p.sum()
    return (p * m).sum(), (p * (m + 1)).sum()


for thermal in (kT, kT_room):
    destroy, create = phonon_weights(thermal)
    assert abs(destroy / create / np.exp(-phonon / thermal) - 1) < 1e-9
    for x in (-0.03, 0.01, 0.08):      # photon energy minus gap
        upper, lower = joint_density(x + phonon), joint_density(x - phonon)
        absorption = destroy * upper + create * lower
        emission = (create * upper * np.exp(-(x + phonon) / thermal)
                    + destroy * lower * np.exp(-(x - phonon) / thermal))
        ratio = emission / (absorption * np.exp(-x / thermal))
        assert abs(ratio - 1) < 1e-9


def branch_ratio(thermal, above=0.010):
    """Phonon-destroying over phonon-creating absorption above threshold.

    Holds for pairs without electron-hole attraction.
    """
    destroy, create = phonon_weights(thermal)
    return (destroy * joint_density(2 * phonon + above)
            / (create * joint_density(above)))


# ---- Size of neglected effects ----
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18 * 1e6  # ueV nm^2
slope = const.hbar * phonon_slope / const.e * 1e9 * 1e6           # ueV nm
edge_shift = (0.5 * (mass_l + mass_h) * const.m_e * phonon_slope**2
              / const.e * 1e6)
for sign in (1, -1):
    lowest = minimize(lambda k: kinetic * (k[0]**2 / mass_l + k[1]**2 / mass_h)
                      + sign * slope * (k[0] - k[1]), [0.0, 0.0]).fun
    assert abs(-lowest / edge_shift - 1) < 1e-3


def thermal_density(mass):
    """States per cm^3 for one nondegenerate band at the example T."""
    return (mass * const.m_e * const.k * temperature
            / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


mass_e = (mass_t**2 * mass_l)**(1 / 3)
reduced = mass_e * mass_h / (mass_e + mass_h)
saha = thermal_density(reduced) * np.exp(-binding / kT)
free = (-saha + np.sqrt(saha**2 + 4 * saha * pair_density)) / 2
assert abs(free**2 / (pair_density - free) / saha - 1) < 1e-6
band_states = 12 * thermal_density(mass_e)   # two spins, six valleys
valley_k = valley_fraction * 2 * np.pi / lattice_nm
photon_k = refractive_index * 2 * np.pi * gap / hc


def gap_drop(t):
    return varshni_a * t**2 / (t + varshni_b)


lum, thr = gap - phonon, gap + phonon
print(f"indirect gap (rough) = {gap:.3f} eV")
print(f"phonon energy (rough) = {phonon*1e3:.0f} meV")
print(f"exciton binding (rough) = {binding*1e3:.0f} meV")
print(f"direct energy (rough) = {direct:.1f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT*1e3:.3f} meV")
print(f"luminescence edge = {lum:.3f} eV = {hc/lum:.0f} nm")
print(f"absorption threshold = {thr:.3f} eV = {hc/thr:.0f} nm")
print(f"edge separation = {(thr-lum)*1e3:.0f} meV")
print(f"luminescence peak, pairs without attraction = {lum+pair_peak*kT:.4f} eV")
print(f"peak above edge, pairs without attraction = {pair_peak*kT*1e3:.2f} meV")
print(f"peak above edge, excitons = {exciton_peak*kT*1e3:.2f} meV")
print(f"exciton luminescence edge = {lum-binding:.3f} eV")
print(f"exciton absorption threshold = {thr-binding:.3f} eV")
print("-- small Hamiltonian --")
print(f"optical coupling = {optical*1e3:.0f} meV")
print(f"phonon coupling = {vibronic*1e3:.0f} meV")
print(f"absorption resonance = {absorb:.5f} eV")
print(f"emission resonance = {emit:.5f} eV")
print(f"resonance separation = {(absorb-emit)*1e3:.2f} meV")
print(f"separation with binding = {(absorb_x-emit_x)*1e3:.2f} meV")
print(f"absorption amplitude, diagonalized = {amp_absorb*1e6:.2f} ueV")
print(f"absorption amplitude, formula = {formula_absorb*1e6:.2f} ueV")
print(f"emission amplitude, diagonalized = {amp_emit*1e6:.2f} ueV")
print(f"emission amplitude, formula = {formula_emit*1e6:.2f} ueV")
print(f"largest cold departure below gap = {cold_below:.1e}")
print(f"resonance with phonon supplied = {hot_absorb:.5f} eV")
print("-- phonon weights --")
for t, thermal in ((temperature, kT), (room, kT_room)):
    print(f"phonon number at {t:.0f} K = {phonon_weights(thermal)[0]:.2e}")
    print(f"n/(n+1) at {t:.0f} K = {np.exp(-phonon/thermal):.2e}")
    print(f"destroy/create absorption without attraction, 10 meV above threshold, "
          f"{t:.0f} K = {branch_ratio(thermal):.2e}")
one_percent = phonon / (k_boltzmann * np.log(100))
print(f"n/(n+1) reaches 1 percent at {one_percent:.0f} K")
print("-- neglected effects --")
print(f"pair density = {pair_density:.0e} cm^-3")
print(f"unbound fraction of pairs = {free/pair_density:.3f}")
print(f"density / conduction-band states = {pair_density/band_states:.1e}")
print(f"second phonon (rough) = {second_phonon*1e3:.0f} meV")
print(f"second-phonon luminescence edge = {gap-second_phonon:.3f} eV")
print(f"second-phonon absorption edge = {gap+second_phonon:.3f} eV")
print(f"mixed-phonon separation = {(phonon+second_phonon)*1e3:.0f} meV")
print(f"valley wavevector = {valley_k:.2f} nm^-1")
print(f"photon wavevector in crystal = {photon_k:.4f} nm^-1")
print(f"phonon slope (generous upper bound) = {phonon_slope/1e3:.0f} km/s")
print(f"common edge shift from slope (upper bound) = {edge_shift:.0f} ueV")
print(f"gap drop (Varshni law, far too large at low temperature), 0 to {temperature:.0f} K = {gap_drop(temperature)*1e3:.2f} meV")
print(f"gap drop, 0 to {room:.0f} K = {gap_drop(room)*1e3:.0f} meV")
print("all assertions hold")
```

Printed output:

```
indirect gap (rough) = 1.170 eV
phonon energy (rough) = 58 meV
exciton binding (rough) = 15 meV
direct energy (rough) = 3.4 eV
temperature = 20 K, kT = 1.723 meV
luminescence edge = 1.112 eV = 1115 nm
absorption threshold = 1.228 eV = 1010 nm
edge separation = 116 meV
luminescence peak, pairs without attraction = 1.1154 eV
peak above edge, pairs without attraction = 3.45 meV
peak above edge, excitons = 0.86 meV
exciton luminescence edge = 1.097 eV
exciton absorption threshold = 1.213 eV
-- small Hamiltonian --
optical coupling = 10 meV
phonon coupling = 10 meV
absorption resonance = 1.22796 eV
emission resonance = 1.11200 eV
resonance separation = 115.96 meV
separation with binding = 115.96 meV
absorption amplitude, diagonalized = 46.04 ueV
absorption amplitude, formula = 46.04 ueV
emission amplitude, diagonalized = 43.72 ueV
emission amplitude, formula = 43.71 ueV
largest cold departure below gap = 4.1e-05
resonance with phonon supplied = 1.11200 eV
-- phonon weights --
phonon number at 20 K = 2.42e-15
n/(n+1) at 20 K = 2.42e-15
destroy/create absorption without attraction, 10 meV above threshold, 20 K = 3.85e-13
phonon number at 300 K = 1.19e-01
n/(n+1) at 300 K = 1.06e-01
destroy/create absorption without attraction, 10 meV above threshold, 300 K = 1.68e+01
n/(n+1) reaches 1 percent at 146 K
-- neglected effects --
pair density = 1e+15 cm^-3
unbound fraction of pairs = 0.054
density / conduction-band states = 2.1e-03
second phonon (rough) = 18 meV
second-phonon luminescence edge = 1.152 eV
second-phonon absorption edge = 1.188 eV
mixed-phonon separation = 76 meV
valley wavevector = 9.84 nm^-1
photon wavevector in crystal = 0.0208 nm^-1
phonon slope (generous upper bound) = 3 km/s
common edge shift from slope (upper bound) = 36 ueV
gap drop (Varshni law, far too large at low temperature), 0 to 20 K = 0.28 meV
gap drop, 0 to 300 K = 45 meV
all assertions hold
```
